Summing the electron–electron ladder diagrams with the bare Coulomb interaction and an approximate Pauli-blocked kernel gives Yasuhara's formula for the pair distribution of the electron gas at zero separation,

g(0) = (1/8)[z/I₁(z)]²,  z = 4(αrₛ/π)^(1/2),  (1)

where I₁ is the modified Bessel function of the first kind and order one.

1. On the symbols.

The gas is three-dimensional, uniform, unpolarised and at zero temperature, with density n and a uniform neutralising background. We write e² for the squared electron charge divided by 4πε₀. The bare interaction e²/r then has the Fourier transform v(q) = 4πe²/q², and the Bohr radius is a₀ = ħ²/(me²). The free-electron energy is ε(k) = ħ²k²/(2m), with EF = ε(kF). The definitions 1/n = 4π(rₛa₀)³/3 and n = kF³/(3π²) give

kF a₀ = 1/(αrₛ),  α = [4/(9π)]^(1/3) = 0.5211.

2. On spin.

Normalise each pair distribution to 1 at large separation. Half of the electrons have either spin, so g = (g↑↑ + g↑↓)/2. Antisymmetry makes the wavefunction vanish when two electrons of equal spin coincide. Hence

g(0) = g↑↓(0)/2.  (2)

In the free gas opposite spins are uncorrelated, and g(0) = 1/2.

3. On "ladder" and "Pauli-blocked".

Premise A (independent pairs). Two electrons of opposite spin scatter repeatedly through v, with free-electron energies and at their unperturbed total energy. The role of the other electrons is to exclude the Fermi sphere from the states into which the pair scatters. The distribution g↑↓(r) is the average of |ψ(r)|² over pairs, where ψ is the relative wavefunction with an incident wave of unit amplitude.

Premise B (one representative pair). The average is replaced by the value for the pair with both initial momenta zero.

This pair has zero energy and the incident wave 1. Momentum conservation sends it into states (k, −k) of energy 2ε(k) = ħ²k²/m, and the two blocking conditions merge into k > kF. Therefore

ψ(r) = 1 + ∫ d³k/(2π)³ φ(k) exp(ik·r),  k > kF.  (3)

Project the Schrödinger equation of the pair onto an allowed plane wave of wavevector q. The result is (ħ²q²/m)φ(q) = −T(q), where T is the Fourier transform of (e²/r)ψ(r). Inserting (3) into T and eliminating φ gives the Bethe–Goldstone equation

T(q) = v(q) − (m/ħ²) ∫ d³k/(2π)³ v(|q − k|) T(k)/k²,  k > kF.  (4)

Each iteration of (4) adds one interaction line and one blocked two-electron propagator, that is, one rung of the ladder.

4. On "approximate kernel".

The source v(q) is isotropic, so we seek an isotropic T and average the kernel over the cosine μ of the angle between q and k. With K = max(q, k) and t = min(q, k)/K < 1,

(1/2) ∫₋₁¹ dμ/(q² + k² − 2qkμ) = [1/(2qk)] ln[(q + k)/|q − k|] = (1/K²)(1 + t²/3 + t⁴/5 + …).

Premise C (kernel). The series is replaced by its first term, so that v(|q − k|) becomes 4πe²/K².

On each side of k = q the kernel is now a function of q times a function of k. Comment 7 uses this to remove the integrals.

5. On the coupling constant.

Put x = q/kF and y = k/kF, and write T(q) = v(q)w(x). The function w is the ratio of the effective to the bare interaction; we require it to be continuous and bounded on x ≥ 1. The measure d³k/[(2π)³k²] becomes kF dy/(2π²), and the constants in (4) collect into

λ = (m/ħ²)(4πe²)/(2π²kF) = 2/(πkF a₀) = 2αrₛ/π.

Thus z² = 8λ. Dividing (4) by v(q) and splitting the integral at y = x gives

w(x) = 1 − λ ∫₁^x dy w(y)/y² − λx² ∫ₓ^∞ dy w(y)/y⁴.  (5)

6. On how zero separation enters.

Set r = 0 in (3) and insert φ = −mT/(ħ²k²). The same constants appear:

ψ(0) = 1 − λ ∫₁^∞ dy w(y)/y².  (6)

Now let x → ∞ in (5). If |w| ≤ M, the last term is at most λM/(3x) in magnitude and tends to zero. The remaining terms tend to the right side of (6), so

ψ(0) = w(∞).  (7)

The contact amplitude is the factor by which the ladder reduces the interaction at large momentum transfer.

7. On the passage to a differential equation.

Differentiate (5). The contributions of the two variable limits, −λw/x² and +λw/x², cancel and leave

w′(x) = −2λx ∫ₓ^∞ dy w(y)/y⁴.  (8)

Divide by x, differentiate again and multiply by x:

w″ − w′/x = 2λw/x³.  (9)

Differentiation has removed the source term 1. It returns as a boundary condition, because at x = 1 equations (5) and (8) contain the same integral. Eliminating that integral gives

w(1) − w′(1)/2 = 1.  (10)

Conversely, let w be a bounded solution of (9) and (10), and let R(x) be the left side of (5) minus the right side. Equation (9) says that (R′/x)′ = 0, so R = R₀ + R₂x². Boundedness forces R₂ = 0, and (10) forces R₀ = 0. The two formulations are therefore equivalent.

8. On where the Bessel function comes from.

Try w = Σ cⱼ x^(−j), with j = 0, 1, 2, … here and in the sums below. The left side of (9) turns x^(−j) into j(j + 2)x^(−j−2). Matching powers gives

j(j + 2)cⱼ = 2λcⱼ₋₁ for j ≥ 1,  hence cⱼ = 2c₀(2λ)^j/[j!(j + 2)!].

By the ratio test the series converges for all x ≥ 1, and it tends to c₀ at infinity. Reduction of order gives a second solution of (9), w ∫ dx x/w², which grows as x² and is excluded. The bounded solution is thus fixed up to c₀, and c₀ = ψ(0) by (7).

In condition (10) each cⱼ acquires the factor 1 + j/2 = (j + 2)/2, which lowers (j + 2)! to (j + 1)!. The condition becomes

c₀D(λ) = 1,  D(λ) = Σ (2λ)^j/[j!(j + 1)!] = 1 + λ + λ²/3 + ….  (11)

The modified Bessel function of integer order p is Iₚ(z) = Σ (z/2)^(2j+p)/[j!(j + p)!]. Since (z/2)² = 2λ, comparison gives D = 2I₁(z)/z and

ψ(0) = z/[2I₁(z)],  w(x) = 4x I₂(z/√x)/[z I₁(z)].  (12)

9. On the factor 1/8.

By (2) and premises A and B, g(0) = ψ(0)²/2. Inserting (12) gives (1): one factor 1/2 comes from spin and a factor 1/4 from the squared amplitude. The formula holds at every rₛ > 0 for the gas of comment 1 under premises A, B and C.

The series D has positive coefficients, starts at 1 and is finite for every λ. Hence g(0) = 1/(2D²) lies strictly between 0 and 1/2 and falls monotonically as rₛ grows.

10. On the two limits.

Inverting (11) gives ψ(0) = 1 − λ + (2/3)λ² − …. Squaring gives the high-density form

g(0) = (1/2)[1 − (4α/π)rₛ + O(rₛ²)],  4α/π = 0.663.  (13)

The linear term also follows from putting w = 1 in (6). It belongs to the pair chosen in premise B and is independent of premise C, because the kernel first enters ψ(0) at order λ².

At large z the expansion I₁(z) = exp(z)(2πz)^(−1/2)[1 − 3/(8z) + O(z⁻²)] gives

g(0) = (π/4)z³ exp(−2z)[1 + 3/(4z) + O(z⁻²)].  (14)

The exponent is 2z = 3.26√rₛ, so the decay is exponential in the square root of rₛ.

11. On the word "sum".

The integral operator in (5) multiplies the bound M of a function by at most λ. Iteration therefore converges for λ < 1, and the rung-by-rung series for ψ(0) is the Taylor series of 1/D(λ). Its radius of convergence is the distance to the nearest zero of D.

Now I₁(iζ) = iJ₁(ζ), and by Lommel's theorem the zeros of the Bessel function J₁ are real. With ζ₁ = 3.832 the first positive one, the nearest zero of D is at λ = −ζ₁²/8. The series thus converges for λ < 1.84, or rₛ < 5.53, and diverges for larger rₛ. There the ladder "sum" means the solution of (5), which comment 8 shows to exist and to be unique for every positive λ.

12. On the slope at contact.

For ρ = kF r, the angular integral in (3) gives

ψ(r) − ψ(0) = λ ∫₁^∞ dy [w(y)/y²][1 − sin(yρ)/(yρ)].

Substitute τ = yρ and let ρ → 0. By dominated convergence w may be replaced by w(∞), and ∫₀^∞ dτ (τ − sin τ)/τ³ = π/4. The difference is therefore λρψ(0)π/4 to first order. Since λkF = 2/(πa₀), this reads ψ′(0) = ψ(0)/(2a₀): the approximate kernel preserves Kato's cusp condition.

13. On the sign of g(0) in the random-phase approximation (RPA).

The RPA obtains g(0) from the structure factor S through g(0) = 1 + (1/n) ∫ d³q/(2π)³ [S(q) − 1]. Its density response is −P/(1 + vP), where −P is the Lindhard function. The zero-temperature fluctuation–dissipation theorem, written at imaginary energy iξ, gives

S(q) = [1/(πn)] ∫₀^∞ dξ P/(1 + vP),  P = 4 ∫ d³k/(2π)³ Δ/(Δ² + ξ²).

Here Δ = ε(|k + q|) − ε(k), and the k integral covers k < kF < |k + q|, where Δ > 0. Subtracting the free gas, which has v = 0 and g(0) = 1/2, leaves

g_RPA(0) = 1/2 − [1/(πn²)] ∫ d³q/(2π)³ ∫₀^∞ dξ [P − P/(1 + vP)].  (15)

The bracket increases with P, so a lower bound on P gives an upper bound on g_RPA(0).

Odd powers of Δ may be integrated over the whole Fermi sphere, since the added states cancel in pairs under k → −k − q. In that sphere a Cartesian component of k has mean zero and mean square kF²/5. With ε = ε(q) it follows that

2 ∫ d³k/(2π)³ Δ = nε,  2 ∫ d³k/(2π)³ Δ³ = nεΩ²,  Ω² = ε² + (12/5)εEF.

The function 1/(Δ² + ξ²) is convex in Δ². Jensen's inequality with the positive weight Δ then gives P ≥ 2nε/(Ω² + ξ²).

With this lower bound in place of P, the ξ integral in (15) equals πnε[1/Ω − 1/(Ω² + 2nεv)^(1/2)]. In scaled variables ε = EF x², 2nεv = (8λ/3)EF², and d³q/[(2π)³n] becomes (3/2)x² dx. Hence

g_RPA(0) ≤ 1/2 − (3/2) ∫₀^∞ dx x⁴[b^(−1/2) − (b + 8λ/3)^(−1/2)],  b = x⁴ + 12x²/5.  (16)

14. On the gas at rₛ = 20.

The density is n = 2.01 × 10²⁰ cm⁻³, and the couplings are λ = 6.63 and z = 7.285. This lies beyond the radius of convergence found in comment 11, and the linear form (13) would give the negative value −6.13. Numerical quadrature of (16) gives g_RPA(0) ≤ −5.40. A pair distribution is a probability density divided by n² and cannot be negative, so the RPA violates this condition here.

For the ladder, I₁(z) = 204. By (12) the effective interaction is 0.441 times the bare one at q = kF, and the ratio tends to ψ(0) = 0.0179 at large q. The leading term of (14) gives 1.43 × 10⁻⁴, which is 11 percent below the full formula. Under premises A, B and C, equations (1) and (2) give the positive values

g↑↓(0) = 3.19 × 10⁻⁴,  g(0) = 1.60 × 10⁻⁴.